# Reaction-diffusion exponents for interface traps: atomic and molecular hydrogen: a numerical check

```python
"""Reaction-diffusion growth of interface traps under bias stress.

Result under test: with fast interface reactions, few broken bonds, and
nearly all released hydrogen in one species that diffuses in a
semi-infinite medium, the trap density N obeys
    N**(p+1) = nu * g * sqrt(D*t) * Gamma(1-p*n) / Gamma(3/2-p*n),
    n = 1/(2*(p+1)),
with p=1, nu=1, g=K1*N0    for atomic hydrogen    (N ~ t**(1/4)),
and  p=2, nu=2, g=K2*N0**2 for molecular hydrogen (N ~ t**(1/6)).
N0: Si-H bonds per area; D: diffusivity of the mobile species; t: time.
kF, kR: bond breaking and repassivation by H;  K1 = kF/kR.
kx, ky: H + SiH -> trap + H2 and its reverse;  K2 = kF*kx/(kR*ky).
kd, K: rate and equilibrium constant of the alternative path 2H <-> H2.
The law is compared with a finite-volume solution of the full kinetics.
All internal quantities are in SI units.
"""
from math import gamma, pi, sqrt, log, ceil
import numpy as np
from scipy.constants import e, epsilon_0, Julian_year
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigvalsh, toeplitz
from scipy.special import betainc

CM2 = 1e-4    # one square centimetre in m^2
CM3 = 1e-6    # one cubic centimetre in m^3
NM = 1e-9

# Rough model parameters of a hafnium-oxide p-channel gate stack
bonds = 5e12 / CM2
diffusivity = 1e-14 * CM2
reaction_layer = 1.0 * NM       # atomic H stays here in molecular runs
gate_thickness = 100 * NM
molecular = dict(kF=0.1, kR=1e-14 * CM3, kx=1e-16 * CM3, ky=2.5e-16 * CM3)
atomic = dict(kF=0.1, kR=2e-16 * CM3)
stress_time = 1000.0
ten_years = 10 * Julian_year
silica_thickness, hafnia_thickness = 0.8 * NM, 2.0 * NM
silica_constant, hafnia_constant = 3.9, 20.0
overdrive = 1.0                 # V
hole_traps = 5e10 / CM2         # filled before the first reading
silica_diffusivity = 1e-9 * CM2  # rough size for H2 in silica

K1_atomic = atomic["kF"] / atomic["kR"]
K1_molecular = molecular["kF"] / molecular["kR"]
K2 = K1_molecular * molecular["kx"] / molecular["ky"]
molecular["K"] = K2 / K1_molecular**2
molecular["kd"] = 1e-12 * CM3


def simulate(pathway, times, rates, n_bonds, thickness=None,
             absorbing=False, start=None):
    """Trap density at the given times, and the final state vector."""
    if thickness is None:
        thickness = 15 * sqrt(diffusivity * times[-1])
    first, growth = 0.01 * NM, 1.05
    cells = ceil(log(1 + thickness * (growth - 1) / first) / log(growth))
    edges = growth ** np.arange(cells + 1) - 1
    edges *= thickness / edges[-1]
    width = np.diff(edges)
    distance = 0.5 * (width[1:] + width[:-1])

    def derivative(t, y):
        traps, h, conc = y[0], y[1], y[2:]
        intact = n_bonds - traps
        out = np.zeros_like(y)
        if pathway == "atomic":
            source = rates["kF"] * intact - rates["kR"] * traps * conc[0]
            out[0] = source
        else:
            release = rates["kF"] * intact - rates["kR"] * traps * h
            if pathway == "exchange":
                source = (rates["kx"] * intact * h
                          - rates["ky"] * traps * conc[0])
                out[0] = release + source
                out[1] = (release - source) / reaction_layer
            else:
                source = reaction_layer * rates["kd"] * (
                    h * h - conc[0] / rates["K"])
                out[0] = release
                out[1] = (release - 2 * source) / reaction_layer
        flux = diffusivity * (conc[:-1] - conc[1:]) / distance
        change = np.zeros_like(conc)
        change[0] = source
        change[:-1] -= flux
        change[1:] += flux
        if absorbing:
            change[-1] -= 2 * diffusivity * conc[-1] / width[-1]
        out[2:] = change / width
        return out

    y0 = np.zeros(cells + 2) if start is None else start
    atol = np.full(cells + 2, 1e12)
    atol[0] = 1e6
    sol = solve_ivp(derivative, (0, times[-1]), y0, method="LSODA",
                    t_eval=times, rtol=1e-7, atol=atol, lband=2, uband=2)
    assert sol.success, sol.message
    return sol.y[0], sol.y[:, -1]


def gamma_factor(p):
    m = p / (2 * (p + 1))
    return gamma(1 - m) / gamma(1.5 - m)


def law(p, t):
    nu, g = (1, K1_atomic * bonds) if p == 1 else (2, K2 * bonds**2)
    return (nu * g * sqrt(diffusivity * t) * gamma_factor(p)) ** (1 / (p + 1))


def slope(values, times):
    return log(values[-1] / values[-2]) / log(times[-1] / times[-2])


# Beta integral behind the prefactor, by quadrature
for p in (1, 2):
    m = p / (2 * (p + 1))
    integral = quad(lambda u: 1.0, 0, 1, weight="alg", wvar=(-m, -0.5))[0]
    assert abs(integral / sqrt(pi) - gamma_factor(p)) < 1e-8

# Positivity of the diffusion memory kernel |t-s|**(-1/2), cell by cell
k = np.arange(200)
antiderivative = lambda u: 4 / 3 * np.abs(u) ** 1.5
kernel_row = (antiderivative(k + 1) - 2 * antiderivative(k)
              + antiderivative(k - 1))
smallest_eigenvalue = eigvalsh(toeplitz(kernel_row))[0]
assert smallest_eigenvalue > 0.01

# Dilute limit: many more bonds, each breaking more slowly in proportion
dilution = 1e4
many_bonds = bonds * dilution
dilute_atomic = dict(atomic, kF=atomic["kF"] / dilution)
dilute_molecular = dict(molecular, kF=molecular["kF"] / dilution,
                        kx=molecular["kx"] / dilution)
times = [1e-5, 100.0, stress_time]
run_atomic, _ = simulate("atomic", times, dilute_atomic, many_bonds)
run_exchange, stressed = simulate("exchange", times, dilute_molecular,
                                  many_bonds, thickness=1000 * NM)
run_dimer, _ = simulate("dimer", times, dilute_molecular, many_bonds)
slopes = [slope(r, times) for r in (run_atomic, run_exchange, run_dimer)]
ratios = [run_atomic[-1] / law(1, stress_time),
          run_exchange[-1] / law(2, stress_time),
          run_dimer[-1] / law(2, stress_time)]
for found, expected in zip(slopes, (1 / 4, 1 / 6, 1 / 6)):
    assert abs(found - expected) < 0.002, slopes
for ratio in ratios:
    assert abs(ratio - 1) < 0.005, ratios
early_ratio = run_atomic[0] / (atomic["kF"] * bonds * times[0])
assert abs(early_ratio - 1) < 0.01, early_ratio

# Finite gate layer in the dilute limit
late = [Julian_year, ten_years]
blocked, _ = simulate("exchange", late, dilute_molecular, many_bonds,
                      thickness=gate_thickness)
absorbed, _ = simulate("exchange", late, dilute_molecular, many_bonds,
                       thickness=gate_thickness, absorbing=True)
ceiling = (2 * gate_thickness * K2 * bonds**2) ** (1 / 3)
steady = (6 * diffusivity * K2 * bonds**2 * ten_years
          / gate_thickness) ** (1 / 3)
absorbed_slope = slope(absorbed, late)
assert abs(blocked[-1] / ceiling - 1) < 0.005
assert abs(absorbed[-1] / steady - 1) < 0.01
assert abs(absorbed_slope - 1 / 3) < 0.002


# Recovery after the stress is removed: bond breaking by stress stops
def remaining(recovery_time):
    r = 1 + recovery_time / stress_time
    return r ** (1 / 6) * betainc(2 / 3, 0.5, 1 / r)


relaxing, _ = simulate("exchange", [1.0, stress_time],
                       dict(dilute_molecular, kF=0.0), many_bonds,
                       thickness=1000 * NM, start=stressed)
relaxed = relaxing / run_exchange[-1]
assert abs(relaxed[0] - remaining(1.0)) < 0.003
assert abs(relaxed[1] - remaining(stress_time)) < 0.01

# Worked example with the real number of bonds
real_times = [1.0, stress_time, ten_years]
real_molecular, _ = simulate("exchange", real_times, molecular, bonds)
real_atomic, _ = simulate("atomic", real_times, atomic, bonds)
real_blocked, _ = simulate("exchange", real_times, molecular, bonds,
                           thickness=gate_thickness)
real_absorbed, _ = simulate("exchange", real_times, molecular, bonds,
                            thickness=gate_thickness, absorbing=True)
assert real_molecular[-1] < law(2, ten_years)
assert real_blocked[-1] < real_molecular[-1] < real_absorbed[-1] < bonds

eot = silica_thickness + hafnia_thickness * silica_constant / hafnia_constant
capacitance = silica_constant * epsilon_0 / eot
shift = lambda density: 1e3 * e * density / capacitance
traps = law(2, stress_time)
surface_h2 = K2 * bonds**2 / traps**2
surface_h = K1_molecular * bonds / traps
stack = silica_thickness + hafnia_thickness
apparent = log((traps + hole_traps) / (law(2, 10.0) + hole_traps)) / log(
    stress_time / 10.0)
hole_density = capacitance * overdrive / e


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("INPUTS (rough model values)")
show("Si-H bonds N0", bonds * CM2, "cm^-2")
show("diffusivity D in gate", diffusivity / CM2, "cm2/s")
show("breaking rate kF", molecular["kF"], "1/s")
show("kR, H2 case", molecular["kR"] / CM3, "cm3/s")
show("kx, H2 case", molecular["kx"] / CM3, "cm3/s")
show("ky, H2 case", molecular["ky"] / CM3, "cm3/s")
show("kR, H case", atomic["kR"] / CM3, "cm3/s")
show("gate thickness L", gate_thickness / NM, "nm")
show("H reaction layer", reaction_layer / NM, "nm")
show("silica layer", silica_thickness / NM, "nm")
show("hafnia layer", hafnia_thickness / NM, "nm")
show("relative permittivity, silica", silica_constant)
show("relative permittivity, hafnia", hafnia_constant)
print("TESTS IN THE DILUTE LIMIT, 100 to 1000 s")
for name, s, r in zip(("H", "H2 exchange", "H2 dimer"), slopes, ratios):
    print(f"{name}: exponent {s:.4f}, simulation/law {r:.4f}")
show("H at 1e-5 s, simulation/(kF N0 t)", early_ratio)
show("absorbing gate, late exponent", absorbed_slope)
print("EXAMPLE")
show("K1, H case", K1_atomic * CM3, "cm^-3")
show("K2, H2 case", K2 * CM3, "cm^-3")
show("gamma factor, H", gamma_factor(1))
show("gamma factor, H2", gamma_factor(2))
show("equivalent oxide thickness", eot / NM, "nm")
show("capacitance", capacitance * 1e6 * CM2, "uF/cm2")
show("sqrt(D t) at 1000 s", sqrt(diffusivity * stress_time) / NM, "nm")
for name, p in (("H", 1), ("H2", 2)):
    for when, t in (("1000 s", stress_time), ("10 years", ten_years)):
        n_t = law(p, t)
        print(f"{name} law, {when}: {n_t*CM2:.3e} cm^-2, {shift(n_t):.2f} mV")
print("NEGLECTED EFFECTS")
show("H2 full kinetics/law, 1 s", real_molecular[0] / law(2, 1.0))
show("H2 full kinetics/law, 1000 s", real_molecular[1] / traps)
show("H2 10 years, bond depletion", real_molecular[-1] * CM2, "cm^-2")
show("H 10 years, bond depletion", real_atomic[-1] * CM2, "cm^-2")
show("H2 10 years, blocked gate", real_blocked[-1] * CM2, "cm^-2")
show("H2 10 years, absorbing gate", real_absorbed[-1] * CM2, "cm^-2")
show("gate filling time L^2/D", gate_thickness**2 / diffusivity, "s")
show("H2 diffusivity in silica, rough", silica_diffusivity / CM2, "cm2/s")
show("dielectric crossing time, all as silica", stack**2 / silica_diffusivity, "s", 2)
show("H in dielectric / N, 1000 s", 2 * surface_h2 * stack / traps, "", 2)
show("atomic H filling gate / N, 1000 s",
     surface_h * gate_thickness / traps, "", 2)
show("fast hole traps", hole_traps * CM2, "cm^-2")
show("their threshold shift", shift(hole_traps), "mV", 3)
show("exponent with them, 10-1000 s, no H in dielectric", apparent, "", 3)
show("fraction left 1 s after 1000 s stress, no H in dielectric", remaining(1.0))
show("fraction left 1000 s after stress, no H in dielectric", remaining(stress_time))
show("gate overdrive", overdrive, "V")
show("trap charge / channel holes, 1000 s", traps / hole_density, "", 2)
print("all tests passed")
```

Printed output:

```
INPUTS (rough model values)
Si-H bonds N0: 5e+12 cm^-2
diffusivity D in gate: 1e-14 cm2/s
breaking rate kF: 0.1 1/s
kR, H2 case: 1e-14 cm3/s
kx, H2 case: 1e-16 cm3/s
ky, H2 case: 2.5e-16 cm3/s
kR, H case: 2e-16 cm3/s
gate thickness L: 100 nm
H reaction layer: 1 nm
silica layer: 0.8 nm
hafnia layer: 2 nm
relative permittivity, silica: 3.9
relative permittivity, hafnia: 20
TESTS IN THE DILUTE LIMIT, 100 to 1000 s
H: exponent 0.2501, simulation/law 0.9999
H2 exchange: exponent 0.1666, simulation/law 1.0001
H2 dimer: exponent 0.1668, simulation/law 0.9999
H at 1e-5 s, simulation/(kF N0 t): 1
absorbing gate, late exponent: 0.3334
EXAMPLE
K1, H case: 5e+14 cm^-3
K2, H2 case: 4e+12 cm^-3
gamma factor, H: 1.352
gamma factor, H2: 1.46
equivalent oxide thickness: 1.19 nm
capacitance: 2.902 uF/cm2
sqrt(D t) at 1000 s: 31.62 nm
H law, 1000 s: 1.034e+11 cm^-2, 5.71 mV
H law, 10 years: 2.450e+12 cm^-2, 135.29 mV
H2 law, 1000 s: 9.737e+10 cm^-2, 5.38 mV
H2 law, 10 years: 8.034e+11 cm^-2, 44.36 mV
NEGLECTED EFFECTS
H2 full kinetics/law, 1 s: 0.9919
H2 full kinetics/law, 1000 s: 0.9878
H2 10 years, bond depletion: 7.272e+11 cm^-2
H 10 years, bond depletion: 1.956e+12 cm^-2
H2 10 years, blocked gate: 1.239e+11 cm^-2
H2 10 years, absorbing gate: 3.376e+12 cm^-2
gate filling time L^2/D: 1e+04 s
H2 diffusivity in silica, rough: 1e-09 cm2/s
dielectric crossing time, all as silica: 7.8e-05 s
H in dielectric / N, 1000 s: 0.061
atomic H filling gate / N, 1000 s: 0.053
fast hole traps: 5e+10 cm^-2
their threshold shift: 2.76 mV
exponent with them, 10-1000 s, no H in dielectric: 0.0949
fraction left 1 s after 1000 s stress, no H in dielectric: 0.9757
fraction left 1000 s after stress, no H in dielectric: 0.4651
gate overdrive: 1 V
trap charge / channel holes, 1000 s: 0.0054
all tests passed
```
